# Reaction layers on spheres: the Ginstling–Brounshtein and Carter laws

**Conventions**

- A solid sphere of initial radius $R_0$ reacts to a dense product shell. The unreacted core has radius $r_1(t)$ and the shell has outer radius $r_2(t)$.
- $a$ is the converted volume fraction of the sphere, with $a=0$ at $t=0$.
- $z>0$ is the volume of product formed per volume of core consumed.
- $c$ is the concentration of the diffusant in the shell. It is held at $c_2$ on the outer surface and at $c_1<c_2$ on the core surface, and $\Delta c=c_2-c_1$.
- $\rho$ is the amount of diffusant that must reach the core surface per volume of core consumed. It includes the diffusant built into the new product.
- Fluxes are counted relative to the lattice of the shell. If this lattice moves, it moves radially and keeps its volume.
- $D$ is constant.
- Quasi-steady premise: the change of $c$ in a given lattice element is dropped from the diffusant balance, so the flux has no divergence. Problem 6 examines this premise.

## Problem 1. Current through a shell

Find the total inward current $N$ of diffusant through a shell with momentary radii $r_1<r_2$.

**Solution.** The inward flux density is $D\,dc/dr$. Without divergence, the current through every sphere of radius $r$ is the same:

$$N=4\pi r^2D\,\frac{dc}{dr}.$$

Divide by $4\pi r^2$ and integrate over the shell:

$$D\,\Delta c=\frac{N}{4\pi}\int_{r_1}^{r_2}\frac{dr}{r^2}=\frac{N}{4\pi}\,\frac{r_2-r_1}{r_1r_2}.$$

Hence

$$N=4\pi D\,\Delta c\,\frac{r_1r_2}{r_2-r_1}.$$

The profile that carries this current is

$$c(r)=c_1+\Delta c\,\frac{1/r_1-1/r}{1/r_1-1/r_2}.$$

It rises monotonically from $c_1$ to $c_2$.

## Problem 2. Radii and converted fraction

Express $x=r_1/R_0$ and $y=r_2/R_0$ by $a$ and $z$.

**Solution.** The core keeps the fraction $1-a$ of the initial volume:

$$x^3=1-a.$$

The product fills $z$ times the volume of the consumed core, so $y^3-x^3=za$ and

$$y^3=1+(z-1)a.$$

This is a balance of total volumes. It holds whether the product forms at the inner surface, at the outer surface or at both, as long as the shell stays dense and concentric.

Eliminating $a$ gives

$$y^3=z-(z-1)x^3.$$

For $z=1$ the outer radius stays at $R_0$.

## Problem 3. Equal volumes: the Ginstling–Brounshtein law

Derive the equation of motion of the core surface and integrate it for $z=1$.

**Solution.** The core loses the volume $-4\pi r_1^2\,dr_1$ in the time $dt$. This takes the amount $\rho$ per volume, supplied by $N$:

$$-4\pi\rho\,r_1^2\frac{dr_1}{dt}=4\pi D\,\Delta c\,\frac{r_1r_2}{r_2-r_1}.$$

Multiply by $(r_2-r_1)/(4\pi\rho\,r_1r_2)$:

$$-r_1\left(1-\frac{r_1}{r_2}\right)dr_1=\frac{D\,\Delta c}{\rho}\,dt.$$

Define the scaled time

$$\theta=\frac{2D\,\Delta c\,t}{\rho R_0^2}.$$

Then

$$-2x\left(1-\frac{x}{y}\right)dx=d\theta .$$

This holds for any $z$. For $z=1$, set $y=1$ and integrate from the start, $x=1$, to the present core radius:

$$\theta=2\int_x^1(x'-x'^2)\,dx'=\frac13-x^2+\frac23x^3.$$

Insert $x^3=1-a$:

$$\boxed{\,1-\frac{2a}{3}-(1-a)^{2/3}=\frac{2D\,\Delta c\,t}{\rho R_0^2}\,}\qquad(z=1).$$

Call the left side $G(a)$.

## Problem 4. Unequal volumes: the Carter law

Integrate the equation of motion for $z\neq1$ and recover Problem 3 as a limit.

**Solution.** Now $y$ depends on $x$:

$$\theta=2\int_x^1x'\,dx'-2\int_x^1\frac{x'^2\,dx'}{[z-(z-1)x'^3]^{1/3}}.$$

The first term is $1-x^2$. For the second, differentiate $y^2=[z-(z-1)x^3]^{2/3}$:

$$\frac{d}{dx}\,\frac{y^2}{z-1}=-\frac{2x^2}{y}.$$

Since $y=1$ at $x=1$, the second integral with its factor 2 equals $(y^2-1)/(z-1)$. Therefore

$$\theta=1-x^2-\frac{y^2-1}{z-1}=\frac{z-y^2-(z-1)x^2}{z-1}.$$

With the radii of Problem 2,

$$\boxed{\,\frac{z-[1+(z-1)a]^{2/3}-(z-1)(1-a)^{2/3}}{z-1}=\frac{2D\,\Delta c\,t}{\rho R_0^2}\,}$$

Call the left side $C_z(a)$.

*Limit $z\to1$.* The numerator vanishes at $z=1$, so the limit of the quotient is the derivative of the numerator with respect to $z$, taken at $z=1$:

$$1-\frac{2a}{3}-(1-a)^{2/3}=G(a).$$

*Effect of expansion.* For $z>1$ and $x<1$ we have $y>1$. The factor $1-x/y$ then exceeds its value $1-x$ for $z=1$. At equal $D\,\Delta c/\rho$ and $R_0$, a given conversion $a>0$ takes longer with an expanding product.

## Problem 5. Slope, early stage and completion

Show that $C_z(a)=\theta$ has at most one solution $a$ in $[0,1]$. Find the law for small $a$ and the time of complete conversion.

**Solution.** *Slope.* Differentiation gives

$$\frac{dC_z}{da}=\frac23\left\{(1-a)^{-1/3}-[1+(z-1)a]^{-1/3}\right\}.$$

For $0<a<1$ the first bracket base is smaller than the second by $za$. The slope is therefore positive, $C_z$ increases, and each $\theta$ belongs to at most one $a$.

*Early stage.* Both $C_z$ and its slope vanish at $a=0$. The second derivative there is $2z/9$, so

$$C_z(a)=\frac{z a^2}{9}+O(a^3).$$

The shell thickness is $\ell=R_0(y-x)=R_0\,za/3+O(a^2)$. To leading order $\ell^2=zR_0^2\theta$, or

$$\ell^2=\frac{2zD\,\Delta c\,t}{\rho}.$$

The radius has dropped out: this is the parabolic law of a planar layer.

*Completion.* At $a=1$,

$$\theta_1=\frac{z-z^{2/3}}{z-1},\qquad t_1=\frac{\rho R_0^2}{2D\,\Delta c}\,\theta_1 .$$

For $z\to1$ this becomes $\theta_1=1/3$. The completion time grows as $R_0^2$.

## Problem 6. What the quasi-steady premise drops

Let $s=\Delta c/\rho$. (a) Solve the planar layer with $z=1$, a fixed outer face and storage of diffusant included, and compare with Problem 5. (b) Bound the stored excess in a spherical shell.

**Solution.** (a) Let $\xi$ be the depth below the outer face, $X(t)$ the layer thickness and $u=c-c_1$. The conditions are

$$u_t=Du_{\xi\xi},\quad u(0,t)=\Delta c,\quad u(X,t)=0,\quad \rho\,\dot X=-Du_\xi(X,t).$$

Try $X=2\lambda\sqrt{Dt}$ and

$$u=\Delta c\left[1-\frac{\operatorname{erf}\!\big(\xi/2\sqrt{Dt}\big)}{\operatorname{erf}\lambda}\right].$$

The diffusion equation and both boundary values are satisfied. The front condition fixes $\lambda$:

$$\sqrt\pi\,\lambda\,e^{\lambda^2}\operatorname{erf}\lambda=s.$$

The left side expands as $2\lambda^2+\tfrac43\lambda^4+O(\lambda^6)$. Inversion gives $\lambda^2=\tfrac s2\left(1-\tfrac s3\right)+O(s^3)$, so

$$X^2=2sDt\left[1-\frac s3+O(s^2)\right].$$

For $s\to0$ the bracket tends to 1 and the parabolic law of Problem 5 with $z=1$ returns. To first order, storage lowers the rate constant by the fraction $s/3$.

(b) In the quasi-steady profile of Problem 1 the excess $c-c_1$ nowhere surpasses $\Delta c$. The shell volume is $za$ times the initial sphere volume $V_0$, so the stored excess is at most $\Delta c\,zaV_0$. The core has received $\rho aV_0$. Hence

$$\frac{\text{stored excess}}{\text{amount delivered to the core}}\le zs .$$

The stored share is small at every stage of conversion if $zs\ll1$.

## Problem 7. Spinel on alumina: stoichiometry

An Al$_2$O$_3$ sphere lies in dense MgO and grows a shell of MgAl$_2$O$_4$. Take this model:

- Mg$^{2+}$ and Al$^{3+}$ move through the spinel, while the oxygen ions stay in place. No net charge flows.
- Both interface reactions are fast enough to hold $c_1$ and $c_2$ fixed.
- The spinel composition varies so little across the shell that the ideal formula serves in the reaction balance.
- The volume per oxygen ion is assumed equal in all three oxides.

Find $\rho$ for Mg$^{2+}$ as the diffusant, find $z$, and locate the new spinel.

**Solution.** Charge balance lets two Al$^{3+}$ leave for every three Mg$^{2+}$ that arrive. At the core surface

$$4\,\mathrm{Al_2O_3}+3\,\mathrm{Mg^{2+}}\to3\,\mathrm{MgAl_2O_4}+2\,\mathrm{Al^{3+}},$$

and at the outer surface

$$4\,\mathrm{MgO}+2\,\mathrm{Al^{3+}}\to\mathrm{MgAl_2O_4}+3\,\mathrm{Mg^{2+}}.$$

The sum, divided by 4, is $\mathrm{Al_2O_3}+\mathrm{MgO}\to\mathrm{MgAl_2O_4}$.

*Diffusant.* Three Mg$^{2+}$ cross the shell per four Al$_2$O$_3$ consumed. With $v$ the volume of one Al$_2$O$_3$ unit,

$$\rho=\frac{3}{4v}.$$

One magnesium ion enters the product per Al$_2$O$_3$ overall, but a quarter of them join it at the outer surface and do not cross the shell.

*Volume ratio.* One Al$_2$O$_3$ with 3 oxygen ions is replaced by one MgAl$_2$O$_4$ with 4. At equal volume per oxygen ion,

$$z=\frac43 .$$

*Location.* The inner reaction has 12 oxygen ions on each side and the outer one has 4. Neither displaces the lattice, so the shell is at rest and the sphere $r=R_0$ marks the original contact. Three quarters of the spinel volume lies inside it and one quarter outside. The volume balance of Problem 2 and the core balance of Problem 3 both hold, so the Carter law applies with $z=4/3$:

$$4-3\left(1+\frac a3\right)^{2/3}-(1-a)^{2/3}=\frac{2D\,\Delta c\,t}{\rho R_0^2}.$$

Here $D$ links the Mg$^{2+}$ flux, coupled to the Al$^{3+}$ counterflow, to the gradient of the Mg$^{2+}$ concentration.

## Problem 8. Spinel on alumina: conversion in time

The spheres have $R_0=$ 500 nm. For the model of Problem 7, assume $D=$ 10⁻¹² cm²/s and $s=\Delta c/\rho=$ 0.02. Tabulate time and shell thickness against conversion, find $a$ after 3600 s, and determine which diffusion coefficient $D_{\rm GB}$ the law for $z=1$ would assign to the same pairs $(a,t)$.

**Solution.** The time unit of the law is

$$\frac{t}{\theta}=\frac{R_0^2}{2Ds},$$

which is 17.4 h. The thickness is $\ell=R_0(y-x)$. With $\Delta c/\rho$ and $R_0$ kept, the law for $z=1$ replaces $C_z$ by $G$ at the same $a$ and $t$, so

$$\frac{D_{\rm GB}}{D}=\frac{G(a)}{C_{4/3}(a)}.$$

| $a$ | $\theta=C_{4/3}(a)$ | $t$ (h) | $\ell$ (nm) | $D_{\rm GB}/D$ |
|---|---|---|---|---|
| 0.1 | 0.00153 | 0.0265 | 22.8 | 0.761 |
| 0.3 | 0.0148 | 0.257 | 72.2 | 0.785 |
| 0.5 | 0.0453 | 0.787 | 130 | 0.810 |
| 0.7 | 0.102 | 1.77 | 201 | 0.838 |
| 0.9 | 0.211 | 3.67 | 314 | 0.874 |
| 1 | 0.366 | 6.35 | 550 | 0.911 |

*Conversion at the given time.* After 3600 s, $\theta=$ 0.0576. The root of $C_{4/3}(a)=\theta$ is $a=$ 0.555.

*Wrong law, wrong coefficient.* By Problem 5, $D_{\rm GB}/D$ starts at $1/z=3/4$ for $a\to0$. It rises from row to row of the table and is still below 1 at completion. In this model the law for $z=1$ thus turns a constant $D$ into one that is too small and appears to drift upward with conversion.

*Storage.* By Problem 6(b), the excess stored in the shell is at most the fraction $zs=$ 0.0267 of the magnesium delivered to the core.